# Squaring the Mean Write Error Underestimates Double Failures in Magnetic Memory: a numerical check

```python
# Result under test: for bits with fixed single-write error p, independent retries
# fail twice at the array-average rate <p^2>, not <p>^2. If ln p is normal with
# standard deviation s, <p^2>/<p>^2 = exp(s^2), about 200 for s = ln 10 (one decade).
# Symbols: z = standard normal bit coordinate; i = current / critical current;
# tau = time * damping * gyromagnetic ratio * anisotropy field;
# barrier = energy barrier / kT; m_z = cos(theta), start near +1, target -1.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ndtr, ndtri

rng = np.random.default_rng(12345)
LN10 = np.log(10.0)

# ---------- lognormal statistics, from the definition by quadrature ----------
median_p = 1e-8
s = LN10 * 1.0
z = np.linspace(-12, 12, 48001)
weight = np.exp(-z**2 / 2)
weight /= weight.sum()
p_free = median_p * np.exp(s * z)
p_cap = np.minimum(1.0, p_free)
mean_p = median_p * np.exp(s**2 / 2)
mean_p2 = median_p**2 * np.exp(2 * s**2)
factor = np.exp(s**2)
assert abs(weight @ p_free / mean_p - 1) < 1e-6
assert abs(weight @ p_free**2 / mean_p2 - 1) < 1e-6
factor_cap = (weight @ p_cap**2) / (weight @ p_cap)**2
assert abs(factor_cap / factor - 1) < 2e-3      # the cap removes a small tail
z_cut = 3.0
tail_share = ndtr(2 * s - z_cut)
share_quad = (weight * p_free**2)[z > z_cut].sum() / (weight @ p_free**2)
assert abs(share_quad - tail_share) < 1e-3      # grid edge at the cut

# ---------- individual write events, spread of half a decade ----------
n_sim, sim_median, s_sim = 8_000_000, 3e-3, 0.5 * LN10
p_bits = np.minimum(1.0, sim_median * np.exp(s_sim * rng.standard_normal(n_sim)))
fail_1 = rng.random(n_sim) < p_bits
fail_2 = rng.random(n_sim) < p_bits
double_count = int(np.sum(fail_1 & fail_2))
naive_count = n_sim * fail_1.mean() * fail_2.mean()
true_count = n_sim * sim_median**2 * np.exp(2 * s_sim**2)
assert abs(double_count - true_count) < 5 * np.sqrt(true_count) + 0.01 * true_count
assert double_count > naive_count + 10 * np.sqrt(naive_count)
shift_sim = np.log10(p_bits[fail_1]).mean() - np.log10(sim_median)
shift_formula = s_sim**2 / LN10
assert abs(shift_sim - shift_formula) < 0.03
del p_bits, fail_1, fail_2

# ---------- device: perpendicular spin-torque cell ----------
diameter, thickness, magnetization = 38e-9, 1.5e-9, 1.0e6
field_k, damping, efficiency, temperature = 0.3, 0.01, 0.6, 300.0
resistance_area, pulse = 8e-12, 20e-9
gyro = const.physical_constants['electron gyromag. ratio'][0]
area = np.pi * diameter**2 / 4
volume = area * thickness
barrier = 0.5 * magnetization * field_k * volume / (const.k * temperature)
rate = damping * gyro * field_k
tau = rate * pulse
i_crit = (2 * const.e * damping * field_k * magnetization * volume
          / (const.hbar * efficiency))


def critical_angle_sq(i):
    return 2**(2 * i / (i + 1)) * ((i - 1) / i)**(2 / (i + 1))


def write_error(i, barrier, tau):
    growth = i * np.exp(2 * (i - 1) * tau) - 1
    return -np.expm1(-barrier * critical_angle_sq(i) * (i - 1) / growth)


i_op = brentq(lambda i: np.log(write_error(i, barrier, tau) / median_p), 1.2, 4)
current = i_op * i_crit
voltage = current * resistance_area / area

# Vector Landau-Lifshitz equation with spin torque in SI units.
torque_field = const.hbar * efficiency * current / (2 * const.e * magnetization * volume)


def vector_motion(t_ns, m):
    mx, my, mz = m
    b = field_k * mz
    toward = damping * b - torque_field
    return 1e-9 * gyro * np.array([-my * b - toward * mx * mz,
                                  mx * b - toward * my * mz,
                                  toward * (1 - mz**2)])


def equator(t_ns, m):
    return m[2]


equator.terminal = True
theta_0 = 0.01
path = solve_ivp(vector_motion, (0, 60), [np.sin(theta_0), 0, np.cos(theta_0)],
                 method='DOP853', rtol=1e-8, atol=1e-10, events=equator)
time_vector = path.t_events[0][0]
time_formula = 1e9 * np.log(critical_angle_sq(i_op) / theta_0**2) / (2 * (i_op - 1) * rate)
assert abs(time_vector / time_formula - 1) < 1e-3


# ---------- full nonlinear Fokker-Planck equation on the sphere ----------
def bernoulli(x):
    safe = np.where(np.abs(x) < 1e-9, 1.0, x)
    return np.where(np.abs(x) < 1e-9, 1.0, safe / np.expm1(safe))


def rate_matrix(i, barrier, n=400):
    face = np.cos(np.linspace(0, np.pi, n + 1))
    width = face[:-1] - face[1:]
    centre = (face[:-1] + face[1:]) / 2
    potential = 2 * barrier * (i * centre - centre**2 / 2)
    step = np.diff(potential)
    coef = (1 - face[1:-1]**2) / (2 * barrier * (centre[:-1] - centre[1:]))
    forward = coef * bernoulli(step) / width[:-1]
    backward = coef * bernoulli(-step) / width[1:]
    a = np.diag(forward, -1) + np.diag(backward, 1)
    return a - np.diag(a.sum(axis=0)), centre, width


def propagator(a, time):
    # Only non-negative terms are added, so tiny probabilities stay accurate.
    if time == 0:
        return np.eye(len(a))
    c = np.max(-np.diag(a))
    k = max(0, int(np.ceil(np.log2(c * time))))
    h = time / 2**k
    b = (a + c * np.eye(len(a))) * h
    term = np.eye(len(a))
    total = term.copy()
    for order in range(1, 19):
        term = term @ b / order
        term[term < 1e-100] = 0
        total += term
    total *= np.exp(-c * h)
    for _ in range(k):
        total = total @ total
        total[total < 1e-100] = 0
    return total


def pulse_solution(i, barrier, tau):
    a, centre, width = rate_matrix(i, barrier)
    start = np.where(centre > 0, np.exp(barrier * (centre**2 - 1)) * width, 0)
    start /= start.sum()
    push = propagator(a, tau)
    after = push @ start
    assert abs(after.sum() - 1) < 1e-8
    return push, after, centre


push, after, centre = pulse_solution(i_op, barrier, tau)
p_fp = after[centre > 0].sum()
_, after_2, centre_2 = pulse_solution(i_op, 2 * barrier, tau)
p_fp_2 = after_2[centre_2 > 0].sum()
# The formula drops terms of relative order (tau + const)/barrier.
assert abs(np.log(p_fp / median_p)) < 0.5
assert abs(np.log(p_fp_2 / write_error(i_op, 2 * barrier, tau))) < 0.25

# Two pulses on one bit: joint failure divided by the squared single failure.
rest_matrix = rate_matrix(0.0, barrier)[0]
pauses_ns = [0.0, 2.0, 30.0]
memory = []
for pause in pauses_ns:
    rest = propagator(rest_matrix, rate * pause * 1e-9)
    failed = np.where(centre > 0, rest @ after, 0)
    first = failed.sum()
    again = rest @ (push @ failed)
    memory.append(again[centre > 0].sum() / first**2)
assert abs(memory[-1] - 1) < 0.02
assert memory[0] < 0.5

# ---------- tail shape: three spreads with the same one-decade deviation ----------
# These factors use the approximate write-error formula at fixed tau and barrier;
# the Fokker-Planck error gives about 111, 36 and 19.
zt = np.linspace(-8, 8, 8001)
wt = np.exp(-zt**2 / 2)
wt /= wt.sum()
shapes = {
    'normal I/Ic': lambda d: i_op * (1 - d * zt),
    'normal ln Ic': lambda d: i_op * np.exp(-d * zt),
    'normal Ic': lambda d: i_op / (1 + d * zt),
}


def decades_spread(d, shape):
    logs = np.log10(write_error(shape(d), barrier, tau))
    return np.sqrt(wt @ logs**2 - (wt @ logs)**2)


shape_result = {}
for name, shape in shapes.items():
    d = brentq(lambda x: decades_spread(x, shape) - 1, 0.04, 0.06)
    p = write_error(shape(d), barrier, tau)
    shape_result[name] = (100 * d, (wt @ p**2) / (wt @ p)**2)
shape_factors = [v[1] for v in shape_result.values()]
assert factor > shape_factors[0] > shape_factors[1] > shape_factors[2] > 5


# ---------- scatter between finite arrays ----------
# The 95 % points are rough with 1500 arrays: 12 000 arrays give about 276 for 64 Mbit.
def sample_arrays(n_bits, cut, n_arrays=1500):
    # Bits above the cut are drawn one by one; the many below enter by their mean.
    tail = ndtr(-cut)
    counts = rng.poisson(n_bits * tail, n_arrays)
    zz = -ndtri(tail * (1 - rng.random(counts.sum())))
    p = np.minimum(1.0, median_p * np.exp(s * zz))
    label = np.repeat(np.arange(n_arrays), counts)
    m1 = np.bincount(label, p, n_arrays) / n_bits + mean_p * ndtr(cut - s)
    m2 = np.bincount(label, p**2, n_arrays) / n_bits + mean_p2 * ndtr(cut - 2 * s)
    return m2 / m1**2, m2


n_bits, n_small = 64 * 2**20, 2**20
ratio_big, m2_big = sample_arrays(n_bits, 4.0)
ratio_small, _ = sample_arrays(n_small, 3.0)
assert abs(m2_big.mean() / mean_p2 - 1) < 0.15   # heavy-tailed sample mean
q_big = np.percentile(ratio_big, [5, 50, 95])
q_small = np.percentile(ratio_small, [5, 50, 95])
assert q_small[1] < q_big[1] < factor

# ---------- use at higher temperature, same magnetic parameters ----------
hot = 358.0
p_hot = write_error(i_op, barrier * temperature / hot, tau)

print(f"Diameter {diameter*1e9:.0f} nm, thickness {thickness*1e9:.1f} nm")
print(f"Magnetization {magnetization/1e6:.1f} MA/m, anisotropy field {field_k:.1f} T")
print(f"Damping {damping:.2f}, torque efficiency {efficiency:.1f}")
print(f"Resistance-area product {resistance_area*1e12:.0f} ohm um2")
print(f"Pulse {pulse*1e9:.0f} ns, temperature {temperature:.0f} K")
print(f"Barrier/kT {barrier:.1f}; pulse in reduced time {tau:.2f}")
print(f"Reduced time unit {1e9/rate:.2f} ns")
print(f"Critical current {i_crit*1e6:.1f} uA; write current {current*1e6:.1f} uA")
print(f"Overdrive I/Ic {i_op:.3f}; barrier voltage (low-resistance state) {voltage:.2f} V")
print(f"Squared critical angle C {critical_angle_sq(i_op):.3f} rad2")
print(f"Time 0.01 rad to equator: vector {time_vector:.3f} ns, formula {time_formula:.3f} ns")
print(f"Median write error: formula {median_p:.2e}, Fokker-Planck {p_fp:.2e}")
print(f"Spread s = {s:.4f} (one decade); s^2 = {s**2:.4f}")
print(f"Mean write error <p> {mean_p:.3e}")
print(f"Wrong double-failure rate <p>^2 {mean_p**2:.3e}")
print(f"True double-failure rate <p^2> {mean_p2:.3e}")
print(f"Factor exp(s^2) {factor:.1f}; with cap p<=1 {factor_cap:.1f}")
print(f"Factor for half a decade {np.exp(s_sim**2):.2f}")
print(f"Second failure given a first {mean_p2/mean_p:.3e}")
print(f"Bits in array {n_bits}")
print(f"Double failures per array write: wrong {n_bits*mean_p**2:.2e}, true {n_bits*mean_p2:.2e}")
print(f"Centre of p^2 weight: z = {2*s:.3f}, p = {median_p*np.exp(2*s*s):.2e}")
print(f"Bits above that z: {n_bits*ndtr(-2*s):.0f} in 64 Mbit, {n_small*ndtr(-2*s):.1f} in 1 Mbit")
print(f"Bits above z=3: {100*ndtr(-z_cut):.3f} % of bits, {100*tail_share:.1f} % of double failures")
print(f"Event simulation: {n_sim} bits, median {sim_median:.0e}, half a decade")
print(f"  double failures: counted {double_count}, <p^2> {true_count:.0f}, <p>^2 {naive_count:.0f}")
print(f"  shift of failed bits: counted {shift_sim:.3f}, formula {shift_formula:.3f} decades")
print(f"64 Mbit array factor, 5/50/95 %: {q_big[0]:.0f} / {q_big[1]:.0f} / {q_big[2]:.0f}")
print(f"1 Mbit array factor, 5/50/95 %: {q_small[0]:.0f} / {q_small[1]:.0f} / {q_small[2]:.0f}")
for name, (percent, value) in shape_result.items():
    print(f"Tail from {name}: spread {percent:.2f} %, factor {value:.1f}")
for pause, value in zip(pauses_ns, memory):
    print(f"Pause {pause:.0f} ns: joint failure / p^2 for one bit {value:.4f}")
print(f"One stuck bit adds {1/n_bits:.2e}, or {1/n_bits/mean_p2:.0f} times <p^2>")
print(f"Median write error by formula at {hot:.0f} K {p_hot:.2e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Diameter 38 nm, thickness 1.5 nm
Magnetization 1.0 MA/m, anisotropy field 0.3 T
Damping 0.01, torque efficiency 0.6
Resistance-area product 8 ohm um2
Pulse 20 ns, temperature 300 K
Barrier/kT 61.6; pulse in reduced time 10.57
Reduced time unit 1.89 ns
Critical current 25.8 uA; write current 53.2 uA
Overdrive I/Ic 2.059; barrier voltage (low-resistance state) 0.38 V
Squared critical angle C 1.646 rad2
Time 0.01 rad to equator: vector 8.678 ns, formula 8.678 ns
Median write error: formula 1.00e-08, Fokker-Planck 8.81e-09
Spread s = 2.3026 (one decade); s^2 = 5.3019
Mean write error <p> 1.417e-07
Wrong double-failure rate <p>^2 2.007e-14
True double-failure rate <p^2> 4.029e-12
Factor exp(s^2) 200.7; with cap p<=1 200.7
Factor for half a decade 3.76
Second failure given a first 2.844e-05
Bits in array 67108864
Double failures per array write: wrong 1.35e-06, true 2.70e-04
Centre of p^2 weight: z = 4.605, p = 4.03e-04
Bits above that z: 138 in 64 Mbit, 2.2 in 1 Mbit
Bits above z=3: 0.135 % of bits, 94.6 % of double failures
Event simulation: 8000000 bits, median 3e-03, half a decade
  double failures: counted 1028, <p^2> 1020, <p>^2 272
  shift of failed bits: counted 0.577, formula 0.576 decades
64 Mbit array factor, 5/50/95 %: 154 / 182 / 293
1 Mbit array factor, 5/50/95 %: 98 / 139 / 370
Tail from normal I/Ic: spread 5.58 %, factor 119.8
Tail from normal ln Ic: spread 5.56 %, factor 37.5
Tail from normal Ic: spread 5.50 %, factor 19.3
Pause 0 ns: joint failure / p^2 for one bit 0.0188
Pause 2 ns: joint failure / p^2 for one bit 0.1173
Pause 30 ns: joint failure / p^2 for one bit 1.0000
One stuck bit adds 1.49e-08, or 3699 times <p^2>
Median write error by formula at 358 K 8.38e-09
ALL CHECKS PASSED
```
